Dispersive Jaynes–Cummings Hamiltonian to Fourth Order, and Its Critical Photon Number

## Part 1. Derivation of the dispersive Hamiltonian

An optical cavity is coupled with strength 10 MHz to a two-level emitter whose transition lies 200 MHz above the cavity frequency. With the emitter in its lower state, the first photon put into the cavity costs less than a photon of the uncoupled cavity, by an energy that corresponds to 498.756 kHz. The photon added when 100 are already present also costs less, but only by 353.113 kHz. The emitter therefore does two things to a cavity with which it is not resonant: it pulls the resonance, and it makes the pull depend on the number of photons. The pull comes from the second order in the coupling, and its dependence on the photon number starts at the fourth.

All numerical frequencies in this appendix are angular frequencies divided by 2π. An energy quoted in kHz is the energy divided by h = 2πħ.

### Model and conventions

One cavity mode has angular frequency ω_r, annihilation operator a and photon number n = a†a. The emitter has the states |↑⟩ and |↓⟩, separated by ħω_q. Its operators are

σ₊ = |↑⟩⟨↓|,  σ₋ = |↓⟩⟨↑|,  σ_z = |↑⟩⟨↑| − |↓⟩⟨↓|.

The projector on the upper state is

P = σ₊σ₋ = (1 + σ_z)/2.

The Jaynes–Cummings Hamiltonian is H = H₀ + V with

H₀ = ħω_r n + ħω_q σ_z/2,

V = ħg(A + A†),  A = aσ₊.

The operator A absorbs a photon and excites the emitter, and A† does the reverse. The coupling g is real and positive, which a choice of phase of |↑⟩ always permits. The detuning is

Δ = ω_q − ω_r,

and it may have either sign but not vanish. Left out are the counter-rotating terms a†σ₊ and aσ₋, whose size is estimated in Part 2; a term quadratic in the field, which some forms of the light–matter coupling contain; loss; and all other levels of the emitter and modes of the cavity.

### The conserved number

The total number of excitations is

N = n + P.

The operator A lowers n by one and raises P by one, so it commutes with N. The same holds for A†, and H₀ contains only n and σ_z. Hence N commutes with H. For each N ≥ 1 the Hamiltonian acts within a pair of states,

|↑, N−1⟩ and |↓, N⟩,

and the matrix elements that connect them follow from a|N⟩ = √N |N−1⟩:

A|↓, N⟩ = √N |↑, N−1⟩,  A†|↑, N−1⟩ = √N |↓, N⟩.

For N = 0 there is the single state |↓, 0⟩, on which A and A† both give zero.

The part of H₀ that matters inside a pair is found by eliminating n. From P = (1 + σ_z)/2 we have n = N − ½ − σ_z/2, and therefore

H₀ = ħω_r(N − ½) − ħω_r σ_z/2 + ħω_q σ_z/2

= ħω_r(N − ½) + ħΔ σ_z/2.

The first term is the same for both members of the pair. The members are separated by ħΔ and coupled by ħg√N. The physical small parameter is thus g√N/|Δ|, not g/|Δ|. Orders below are counted in powers of g, with the understanding that each power of g brings a factor √N.

### The first generator

We look for a unitary operator e^S, with S† = −S, such that the transformed Hamiltonian e^S H e^(−S) has no term of first order that connects the members of a pair. To first order the transformed Hamiltonian is H₀ + V + [S, H₀], so the condition is

[S, H₀] = −V.

To solve it we need the commutators of A with H₀. Since σ_zσ₊ = σ₊ and σ₊σ_z = −σ₊,

[σ_z, A] = 2A,  [σ_z, A†] = −2A†.

The second relation is minus the Hermitian conjugate of the first. The term ħω_r(N − ½) commutes with A, so that

[H₀, A] = ħΔ A,  [H₀, A†] = −ħΔ A†.

Because V contains A and A† with equal weight, and S must be anti-Hermitian, we try S = α(A − A†) with real α:

[S, H₀] = α[A, H₀] − α[A†, H₀]

= −αħΔ A − αħΔ A†

= −αħΔ(A + A†).

This equals −ħg(A + A†) if α = g/Δ. The generator is

S = (g/Δ)(A − A†).

It diverges at Δ = 0. There the members of a pair are degenerate, an arbitrarily weak coupling mixes them equally, and no small rotation can undo the mixing.

### The commutator series

For any operator X define F(t) = e^(tS) X e^(−tS). Differentiation gives dF/dt = [S, F], and repeated differentiation at t = 0 gives the Taylor series. At t = 1,

e^S X e^(−S) = Σ_(k≥0) C_k(X)/k!,

with C₀(X) = X and C_(k+1)(X) = [S, C_k(X)]. If X commutes with N, as H₀ and V do, these are 2×2 matrices in each pair of states, and the series converges there for every value of S.

The condition on S ties the series for H₀ to that for V. Because C₁(H₀) = −V, we have C_k(H₀) = −C_(k−1)(V) for k ≥ 1. Hence

e^S H e^(−S) = H₀ − Σ_(k≥1) C_(k−1)(V)/k! + Σ_(k≥0) C_k(V)/k!

= H₀ + Σ_(k≥0) [1/k! − 1/(k+1)!] C_k(V),

where the first sum has been renumbered by k → k+1. The bracket is k/(k+1)!. It vanishes for k = 0, which is the removal of V, and equals 1/2, 2/6 = 1/3 and 3/24 = 1/8 for k = 1, 2 and 3. With the shorthand C_k for C_k(V),

e^S H e^(−S) = H₀ + C₁/2 + C₂/3 + C₃/8 + …

Each commutator with S adds one power of g, so C_k is of order k+1.

### Second order: the pull and the Lamb shift

The first commutator is

C₁ = [S, V] = (ħg²/Δ)[A − A†, A + A†].

Of the four terms in the last commutator, [A, A] and [A†, A†] vanish, and [A, A†] − [A†, A] = 2[A, A†] remains. The two products are

AA† = aa†σ₊σ₋ = (n + 1)P,

A†A = a†a σ₋σ₊ = n(1 − P).

Their difference is

[A, A†] = nP + P − n + nP = n(2P − 1) + P = nσ_z + P.

Since σ_zP = P, this can be written as σ_z(n + P), so that

[A, A†] = σ_zN.

With the definition

χ = g²/Δ

the first commutator is C₁ = 2ħχσ_zN, and the second-order term of the Hamiltonian is

H₂ = C₁/2 = ħχσ_zN.

The two states of a pair repel each other. For Δ > 0 the state |↑, N−1⟩ is the upper one and rises by ħχN, while |↓, N⟩ falls by the same amount. For Δ < 0 the order of the states is reversed, and so are the signs.

### Third order: a remainder that is not diagonal

Since N commutes with S,

C₂ = [S, C₁] = 2ħχN[S, σ_z].

From the commutators above, [A, σ_z] = −2A and [A†, σ_z] = 2A†. Therefore

[S, σ_z] = (g/Δ)(−2A − 2A†) = −(2g/Δ)(A + A†) = −2V/(ħΔ),

and

C₂ = −4(g²/Δ²)NV.

The third-order term of the transformed Hamiltonian is

R₃ = C₂/3 = −(4/3)(g²/Δ²)NV.

It couples the members of a pair. The first generator has turned them by slightly too large an angle, and R₃ is the coupling left by the excess.

### Fourth order: the Kerr term

Because C₂ is C₀ = V multiplied by −4(g²/Δ²)N, and N commutes with S, every later step of two commutators gives the same factor:

C_(k+2) = −4(g²/Δ²)N C_k.

So the terms C_k with even k are proportional to V and connect the pair, while those with odd k are proportional to σ_z and are diagonal. In particular

C₃ = −4(g²/Δ²)N · 2ħ(g²/Δ)σ_zN = −8ħ(g⁴/Δ³)σ_zN².

With

ζ = g⁴/Δ³

the fourth-order term is

H₄ = C₃/8 = −ħζσ_zN².

It opposes the second-order shift. The repulsion of two levels grows as the square of their coupling as long as the coupling is weak, and more slowly after that.

### The second generator

The coupling R₃ must be removed before H₄ can be accepted as the complete fourth-order result, since a further transformation could change the diagonal. We need S₃ with [S₃, H₀] = −R₃. Since [S, H₀] = −V and N commutes with H₀, the same factor that turns V into R₃ turns S into S₃:

S₃ = −(4/3)(g²/Δ²)N S.

Now apply e^(S₃) to the Hamiltonian H₀ + H₂ + R₃ + H₄ + …. The new commutators, with their orders, are as follows.

[S₃, H₀] = −R₃ is of third order and cancels R₃.

[S₃, H₂] is of fifth order and connects the pair.

[S₃, R₃] + ½[S₃, [S₃, H₀]] = ½[S₃, R₃] is of sixth order and diagonal.

Nothing diagonal appears at fourth order, so H₄ stands. The coupling that remains is of fifth order. Its effect on an energy is its square divided by ħΔ, which is of tenth order.

The sixth-order term can be collected at once. The factors in S₃ and R₃ multiply to (16/9)(g⁴/Δ⁴)N², so that

½[S₃, R₃] = (8/9)(g⁴/Δ⁴)N² C₁ = (16/9)ħ(g⁶/Δ⁵)σ_zN³.

The first transformation contributes C₅ with the coefficient 5/6! = 1/144. From the recursion, C₅ = −4(g²/Δ²)N C₃ = 32ħ(g⁶/Δ⁵)σ_zN³, which gives (2/9)ħ(g⁶/Δ⁵)σ_zN³. The sum is

H₆ = 2ħ(g⁶/Δ⁵)σ_zN³.

It serves in Part 2 to explain small deviations from the fourth-order result.

Since S₃ is a function of N times S, the two generators commute, and the two rotations combine into one with the generator

S + S₃ = (g/Δ)[1 − (4/3)(g²/Δ²)N](A − A†).

### The result in terms of photon number

Users of the result need n rather than N. For the second order,

σ_zN = σ_zn + P = σ_z(n + ½) + ½.

For the fourth, P² = P gives N² = n² + 2nP + P, and with σ_zP = P

σ_zN² = σ_zn² + (2n + 1)P

= σ_zn² + (n + ½)(1 + σ_z)

= σ_z(n² + n + ½) + n + ½.

The dispersive Hamiltonian is therefore

H_D/ħ = ω_r n + ω_qσ_z/2 + χ[σ_z(n + ½) + ½] − ζ[σ_z(n² + n + ½) + n + ½] + O(g⁶N³/Δ⁵).

The photon number and σ_z are both conserved by it. The term χσ_zn moves the cavity frequency by +χ or −χ according to the state of the emitter. The term χσ_z/2 shifts the transition frequency of the emitter by χ (upward for Δ > 0, downward for Δ < 0) even without photons, which is the second-order Lamb shift due to this one mode within the Jaynes–Cummings model. The term −ζσ_zn² is the Kerr term. It makes the cavity anharmonic, with opposite sign for the two states of the emitter.

Two points of bookkeeping affect an implementation. First, the coefficient of σ_zn in H_D is χ − ζ, not χ, and there is a separate term −ζn that does not depend on the emitter. With the emitter down these combine to −(χ − ζ) − ζ = −χ, and with it up to (χ − ζ) − ζ = χ − 2ζ. A code that keeps −ζσ_zn² but drops the terms linear in n with coefficient ζ is wrong at fourth order with the emitter up; with the emitter down these terms cancel. Secondly, a Kerr term may be written with normally ordered operators. From n² = a†a†aa + n it follows that

−ζσ_zn² = −ζσ_z a†a†aa − ζσ_zn.

If the Kerr constant K is defined by (K/2)a†a†aa, then K = −2ζσ_z. The coefficient of σ_zn that accompanies this form is χ − 2ζ.

## Part 2. Exact levels, the critical number and use of the result

The symbols carried over from Part 1 are these. The cavity has frequency ω_r and photon number n, the emitter has frequency ω_q and states |↑⟩ and |↓⟩, the coupling is g > 0 and the detuning is Δ = ω_q − ω_r. The operator A = aσ₊ moves one excitation from the cavity to the emitter. The number N = n + |↑⟩⟨↑| is conserved, and the Hamiltonian couples only |↑, N−1⟩ with |↓, N⟩. With χ = g²/Δ and ζ = g⁴/Δ³, the dispersive Hamiltonian is

H_D/ħ = ω_r(N − ½) + σ_z[Δ/2 + χN − ζN² + 2(g⁶/Δ⁵)N³ + …].

It was obtained with the generator S = (g/Δ)(A − A†) and a correction of third order.

### Level shifts and transition frequencies

A state with the emitter down has N = n, and one with the emitter up has N = n + 1. The shifts from the uncoupled energies, through fourth order and divided by ħ, are

δ↓(n) = −χn + ζn²,

δ↑(n) = χ(n + 1) − ζ(n + 1)².

The energy needed to go from n to n + 1 photons with the emitter down is therefore ħ times

ω_r − χ + ζ(2n + 1).

Each photon already present changes the next step by 2ζ. The transition frequency of the emitter in the presence of n photons is

ω_q + δ↑(n) − δ↓(n) = ω_q + χ(2n + 1) − ζ[(n + 1)² + n²].

It moves by 2χ per photon at leading order. The same coupling thus serves to read the emitter through the cavity and to count photons through the emitter.

### The exact rotation

In the basis |↑, N−1⟩, |↓, N⟩ with N ≥ 1, let Z and X be the Pauli matrices diag(1, −1) and (0, 1; 1, 0), and let J = (0, 1; −1, 0), rows separated by semicolons. Apart from the common energy ħω_r(N − ½), the Hamiltonian of the pair is

h = (ħ/2)(ΔZ + 2g√N X),

and A − A† is √N J. Direct multiplication gives

J² = −1,  JZ = −ZJ = −X,  JX = −XJ = Z.

The first relation implies U = e^(φJ/2) = cos(φ/2) + J sin(φ/2). Since J anticommutes with Z and X, moving U† to the left through either of them turns it into U. Hence UZU† = U²Z and UXU† = U²X, with U² = cos φ + J sin φ:

UZU† = Z cos φ − X sin φ,

UXU† = X cos φ + Z sin φ.

The transformed Hamiltonian of the pair is

UhU† = (ħ/2)[(Δ cos φ + 2g√N sin φ)Z + (2g√N cos φ − Δ sin φ)X].

The coupling vanishes for

tan φ = 2g√N/Δ,  −π/2 < φ < π/2.

Then cos φ is positive, and the coefficient of Z is Δ cos φ(1 + tan²φ) = Δ√(1 + tan²φ). The exact diagonal form is

H_D = ħω_r(N − ½) + (ħΔ/2)σ_z√(1 + 4g²N/Δ²).

It also holds for N = 0, where it gives −ħω_r/2 − ħΔ/2 = −ħω_q/2, the energy of |↓, 0⟩. The first generator of Part 1 corresponds to φ = 2g√N/Δ, the leading term of the arctangent. The next term, −(2g√N/Δ)³/3, changes the factor g/Δ in the generator by −(4/3)g³N/Δ³, which is the correction S₃.

### Expansion and error

Put x = 4g²N/Δ². The expansion

√(1 + x) = 1 + x/2 − x²/8 + x³/16 − …

multiplied by Δ/2 gives Δ/2 + χN − ζN² + 2(g⁶/Δ⁵)N³, in agreement with the commutator series.

The error of the fourth-order form can be bounded without assuming that x is small. The third derivative of √(1 + x) is (3/8)(1 + x)^(−5/2), which lies between 0 and 3/8 for x ≥ 0. Taylor's theorem then places the remainder after the term −x²/8 between 0 and x³/16. The fourth-order shift of any level of this model therefore differs from the exact one by at most

2g⁶N³/|Δ|⁵

in angular frequency. For Δ > 0 the fourth-order value of δ↓ is never below the exact one.

### The critical number

With

n_crit = Δ²/(4g²)

the expansion variable is x = N/n_crit. The coefficients c_k of the series for √(1 + x) satisfy c_(k+1)/c_k = (½ − k)/(k + 1), which tends to −1 for large k. Successive terms have a ratio that tends to −x, so the series converges for N < n_crit and diverges for N > n_crit. The cause is the branch point of the square root at x = −1, a negative value that no physical state has.

This fixes what the critical number means. It is a radius of convergence in N, which for the emitter down is the photon number. It is not a threshold in the spectrum: the exact levels are smooth functions of N at N = n_crit. Nor is it the number up to which the fourth-order form is accurate: a truncation at low order requires N ≪ n_crit, while one with many terms can be accurate much closer to n_crit. And however small g/|Δ| is, there are blocks with N > n_crit. Convergence is assured for states that contain only blocks with N < n_crit, not on the whole state space. Whether a truncated form is adequate for a given state is a separate question, which depends on the phase errors it accumulates at the values of N that carry appreciable weight.

The exact cavity step shows how the pull weakens. The difference of two square roots, multiplied by their sum, is the difference of their arguments, here 1/n_crit = 4χ/Δ. With the emitter down the step is therefore

ω_r − 2χ/[√(1 + n/n_crit) + √(1 + (n + 1)/n_crit)].

For n_crit ≫ 1 the pull near n = n_crit is close to |χ|/√2 in magnitude. It falls off smoothly, as 1/√n for large n.

### How far the states are mixed

The eigenstate that develops from |↓, N⟩ is U†|↓, N⟩. Since J|↓, N⟩ = |↑, N−1⟩, it is

cos(φ/2)|↓, N⟩ − sin(φ/2)|↑, N−1⟩.

The weight of the other bare state is

sin²(φ/2) = ½[1 − 1/√(1 + N/n_crit)],

and its leading estimate is φ²/4 ≈ g²N/Δ². At N = n_crit we have φ = ±π/4. The exact weight is sin²(π/8) = 0.146, where the estimate gives 0.25. The photon-like level is by then clearly mixed, but still mostly photon-like.

### Worked example

The parameters are round model values for an optical cavity: ω_r/2π = 500 THz, Δ/2π = 200 MHz and g/2π = 10 MHz. Then g/Δ = 0.05, and

χ/2π = (10 MHz)²/(200 MHz) = 500 kHz,

ζ/2π = (g/Δ)²χ/2π = 0.0025 × 500 kHz = 1.25 kHz,

n_crit = 1/(4 × 0.0025) = 100.

As energies, ħχ = 3.313 × 10⁻²⁸ J and ħζ = 8.283 × 10⁻³¹ J.

The exact shifts of |↓, N⟩ below come from numerical diagonalization of the 2×2 blocks. The other columns are −χN and −χN + ζN². All are in kHz.

| N | exact | second order | fourth order |
|---|---|---|---|
| 1 | −498.756 | −500.000 | −498.750 |
| 10 | −4880.9 | −5000.0 | −4875.0 |
| 50 | −22474 | −25000 | −21875 |
| 100 | −41421 | −50000 | −37500 |
| 200 | −73205 | −100000 | −50000 |

Relative to the exact shift, the second-order result is wrong by 2.4 % at N = 10 and by 21 % at N = 100. The fourth-order result is wrong by 0.12 % and 9.5 %. At N = 10 its actual error is 5.9 kHz, and the bound is 6.25 kHz. At N = 200 the fourth-order form fails in kind: −χN + ζN² has its minimum at N = χ/(2ζ) = 2n_crit = 200 and rises beyond it, while the exact shift continues to fall. A simulation that lets the photon number run that far meets a turning point that the model does not have.

The two numbers at the head of Part 1 can now be recovered. For n = 0 the exact step formula gives a pull of 1000 kHz/(1 + √1.01) = 498.756 kHz. For n = 100 it gives 1000 kHz/(√2 + √2.01) = 353.11 kHz, close to χ/√2 = 353.55 kHz. The fourth-order step is −500 + 1.25 × 201 = −248.75 kHz at n = 100, far from the exact value. At n = 10 it is −473.75 kHz, against the exact −475.65 kHz.

The Kerr effect appears in isolation in the second difference of the levels with 0, 1 and 2 photons. At fourth order this is +2ζ with the emitter down and −2ζ with it up, or ±2.5 kHz. Diagonalization gives 2.463 kHz and −2.427 kHz. The sixth-order term reproduces the deviations from ±2.5 kHz to within 3 %. Its coefficient 2g⁶/Δ⁵ is 2 × 0.0025 × 1.25 kHz = 0.00625 kHz. With the emitter down it enters as −0.00625 N³ with N = 0, 1, 2, whose second difference is −0.00625 × (8 − 2) = −0.0375 kHz. With the emitter up it enters as +0.00625 N³ with N = 1, 2, 3, and gives 0.00625 × (27 − 16 + 1) = 0.075 kHz. The corrected values are 2.4625 and −2.425 kHz.

Partial sums of the series for the shift show the two sides of n_crit. At N = 80 the error is 2164 kHz with two terms, 41 kHz with ten and 4 × 10⁻⁵ kHz with sixty. At N = 125 it is 7031 kHz, 4468 kHz and 2.2 × 10⁷ kHz. The early improvement at N = 125 is no sign of convergence. The ratio of successive terms has the magnitude 1.25(k − ½)/(k + 1), which is below 1 up to k = 6 and above 1 from k = 7 on.

### Use in calculations

If only energies or phases are needed within this model, the square-root form is exact and has no turning point. The polynomial is useful where an explicit form in powers of n is wanted. Either form can be combined with other terms, such as a drive, provided that these are transformed to the same frame. The frequency error of the polynomial, multiplied by 2π and the duration, bounds the phase error of a level. At N = 10 and a duration of 10 μs the fourth-order bound allows 2π × 6.25 kHz × 10 μs = 0.39 rad.

The Hamiltonian H_D belongs to a rotated frame, so other operators must be rotated too. To first order an operator X becomes X + [S, X]. From [A, a] = 0, [A†, a] = −σ₋, [A, σ₋] = aσ_z and [A†, σ₋] = 0 it follows that

a → a + (g/Δ)σ₋,

σ₋ → σ₋ + (g/Δ)aσ_z.

A drive applied to the cavity therefore also acts weakly on the emitter. States must be treated in the same way. A bare product state |↓, N⟩ prepared suddenly is not an eigenstate: at N = 10 it has a weight of 2.3 % in the other dressed state.

### Limits of the model

The neglected coupling ħg(a†σ₊ + aσ₋) connects |↓, n⟩ with |↑, n+1⟩, which lies higher by ħ(ω_q + ω_r), with matrix element ħg√(n+1). It connects |↑, n⟩ with |↓, n−1⟩, which lies lower by the same amount, with matrix element ħg√n. Second-order perturbation theory gives the frequency shifts

−g²(n + 1)/(ω_q + ω_r) for |↓, n⟩,

+g²n/(ω_q + ω_r) for |↑, n⟩.

In the example g²/(ω_q + ω_r) is 10⁻⁴ kHz, small even against ζ/2π = 1.25 kHz. In general, |Δ| ≪ ω_q + ω_r makes this coefficient small against |χ|, although the shifts themselves grow with n. For the coefficient to be small against |ζ| as well, the stronger condition |Δ|³ ≪ g²(ω_q + ω_r) is needed. Where it fails, level positions quoted to fourth order must include the counter-rotating shifts.

Loss sets a separate limit. Let κ and γ be the linewidths of cavity and emitter, with γ ≪ |Δ|. With the emitter down and n ≪ n_crit, the line for the step from n to n + 1 photons has a width of about (2n + 1)(κ + γg²/Δ²), because the decay rate of a level grows with its photon number. The pull on the first photon appears as a resolved shift if the width for n = 0 is small against |χ|. The line of a Kerr step is resolved from its neighbours if its width is small against 2|ζ|, which becomes harder to satisfy as n grows. An emitter with further levels near resonance adds shifts of its own, and the formulas for χ and ζ given here then no longer suffice.
